# Why a Substrate Lowers the Heat Conductivity of Graphene: a numerical check

```python
"""Why a substrate lowers the heat conductivity of graphene.

Result under test: a flat free sheet has no cubic coupling with an odd number
of flexural (ZA) phonons. A one-sided substrate adds such a coupling, a leak
and contact scattering. At fixed spectrum each one lowers the conductivity
  kappa = (kB T^2/d) b.C^-1.b   (C: collision form, b: thermal drive).
Symbols: B bending stiffness, rho sheet mass per area, K pinning stiffness per
area, g third derivative of adhesion energy, n_c contact density, k_c contact
spring, lam and mu two-dimensional Lame constants, q_D Debye wavevector.
All rates are energy (population) rates. Internal units are SI.
"""
import itertools
import numpy as np
from numpy.polynomial.legendre import leggauss
from numpy.polynomial import Polynomial
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import minimize_scalar

hbar, kB, eV, pi = sc.hbar, sc.k, sc.e, np.pi
T, boundary_length, thickness = 300.0, 1e-6, 0.335e-9
lattice_a = 0.246e-9
cell_area = np.sqrt(3) / 2 * lattice_a**2
carbon_mass = 12.011 * sc.atomic_mass
rho = 2 * carbon_mass / cell_area
q_D = np.sqrt(4 * pi / cell_area)
B, lam, mu = 1.4 * eV, 50.0, 150.0
c_L, c_T = np.sqrt((lam + 2 * mu) / rho), np.sqrt(mu / rho)
adhesion, z0 = 0.6 * eV / 1e-18, 0.35e-9
K_sub = 27 * adhesion / z0**2
g_sub = -405 * adhesion / z0**3
n_contact = 5e18
rho_s, c_s, cutoff_s = 2200.0, 4000.0, 2 * pi * 10e12
grueneisen = 1.5


def gauss(n, lo, hi):
    x, w = leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


def bose(w):
    return 1 / np.expm1(hbar * w / (kB * T))


def flex(q, K):
    w = np.sqrt((B * q**4 + K) / rho)
    return w, 2 * B * q**3 / (rho * w)


def cubic(parent, p, q1x, q1y, q2x, q2y):
    """Cubic coupling; the parent wavevector p lies along x."""
    if parent == "ZA":
        return g_sub + 0 * q1x
    if parent == "LA":
        return lam * p * (q1x * q2x + q1y * q2y) + 2 * mu * p * q1x * q2x
    return mu * p * (q1x * q2y + q2x * q1y)


def parent_frequency(parent, p, K):
    if parent == "ZA":
        return flex(p, K)[0]
    return (c_L if parent == "LA" else c_T) * p


def triads(parent, K, p, dp, n_angle=32):
    """Equilibrium rates of parent -> ZA + ZA on the energy surface."""
    angle, da = gauss(n_angle, 0, pi / 2)
    P, A = np.meshgrid(p, angle, indexing="ij")
    weight = np.outer(p * dp / (2 * pi), 2 * da / (4 * pi**2))
    wP = parent_frequency(parent, P, K)

    def daughters(k):
        base, shift = P**2 / 4 + k**2, P * k * np.cos(A)
        return np.sqrt(base + shift), np.sqrt(np.maximum(base - shift, 0))

    lo, hi = np.zeros_like(P), np.full_like(P, 1.2 * q_D)
    for _ in range(50):
        mid = (lo + hi) / 2
        q1, q2 = daughters(mid)
        high = flex(q1, K)[0] + flex(q2, K)[0] > wP
        hi, lo = np.where(high, mid, hi), np.where(high, lo, mid)
    k = (lo + hi) / 2
    q1, q2 = daughters(k)
    ok = (wP > 2 * flex(P / 2, K)[0]) & (q1 <= q_D) & (q2 <= q_D)
    P, A, k, q1, q2, wP, weight = [a[ok] for a in (P, A, k, q1, q2, wP, weight)]
    w1, v1 = flex(q1, K)
    w2, v2 = flex(q2, K)
    c, s = np.cos(A), np.sin(A)
    slope = v1 * (k + P * c / 2) / q1 + v2 * (k - P * c / 2) / q2
    q1x, q1y, q2x, q2y = P / 2 + k * c, k * s, P / 2 - k * c, -k * s
    V = cubic(parent, P, q1x, q1y, q2x, q2y)
    weight = weight * k / slope * pi * hbar * V**2 / (4 * rho**3 * wP * w1 * w2)
    weight = weight * bose(wP) * (1 + bose(w1)) * (1 + bose(w2))
    return dict(w=weight, p=P, q1=q1, q2=q2, wP=wP, w1=w1, w2=w2,
                c1=q1x / q1, s1=q1y / q1, c2=q2x / q2, s2=q2y / q2)


def parent_grid(parent, K, n):
    s, ds = gauss(n, 0, 1)
    if parent == "ZA":
        start = (4 * K / B)**0.25
        return start + (q_D - start) * s, (q_D - start) * ds
    return q_D * s**2, 2 * q_D * s * ds


def random_triads(K, density, q0, dq0, n_phi=40):
    """ZA -> ZA + ZA at irregular contacts: energy but not momentum kept."""
    phi, dphi = gauss(n_phi, 0, pi)
    Q, F = np.meshgrid(q0, phi, indexing="ij")
    measure = np.outer(q0 * dq0 / (2 * pi), dphi)
    gap, w0 = np.sqrt(K / rho), flex(Q, K)[0]
    w1 = gap + (w0 - 2 * gap) * (1 - np.cos(F)) / 2
    w2 = w0 - w1
    q1 = ((rho * w1**2 - K) / B)**0.25
    q2 = ((rho * w2**2 - K) / B)**0.25
    states = rho**2 * w1 * w2 / (4 * B**2 * q1**2 * q2**2) / (4 * pi**2)
    weight = measure * (w0 - 2 * gap) / 2 * np.sin(F) * states / 2
    weight *= pi * hbar * g_sub**2 / density / (4 * rho**3 * w0 * w1 * w2)
    weight *= bose(w0) * (1 + bose(w1)) * (1 + bose(w2))
    return [a.ravel() for a in (weight, Q, q1, q2, w0, w1, w2)]


def random_grid(K, n=120):
    return gauss(n, (3 * K / B)**0.25, q_D)


def leak_rates(q, K, density, cutoff):
    w = flex(q, K)[0]
    local = np.where(w < cutoff, K**2 / density / (2 * pi * rho * rho_s * c_s**3), 0)
    kz2 = w**2 / c_s**2 - q**2
    X = 1 / (rho_s * c_s**2 * np.sqrt(np.where(kz2 > 0, kz2, 1.0)))
    coherent = K**2 * X / (rho * w * (1 + K**2 * X**2))
    return local, np.where((kz2 > 0) & (w < cutoff), coherent, 0)


def elastic_rate(q, K, density):
    spring, Y = K / density, 1 / (8 * B * q**2)
    return density * spring**2 * Y / (rho * flex(q, K)[0] * (1 + (spring * Y)**2))


def inplane_rate(w, c, resistive=True):
    extra = 2 * grueneisen**2 * kB * T * w**2 / (carbon_mass * c**2 * c * q_D)
    return c / boundary_length + (extra if resistive else 0)


def hats(q, nodes):
    j = np.clip(np.searchsorted(nodes, q) - 1, 0, len(nodes) - 2)
    t = (q - nodes[j]) / (nodes[j + 1] - nodes[j])
    H = np.zeros((len(q), len(nodes)))
    H[np.arange(len(q)), j] = 1 - t
    H[np.arange(len(q)), j + 1] = t
    return H[:, 1:]


def triad_form(parent, K, nodes, n_parent, cross=True):
    N = len(nodes) - 1
    t = triads(parent, K, *parent_grid(parent, K, n_parent))
    index = {"ZA": 0, "LA": 1, "TA": 2}[parent]
    hp, h1, h2 = [hats(t[x], nodes) for x in ("p", "q1", "q2")]
    C = np.zeros((3 * N, 3 * N))
    half = t["w"][:, None] / 2
    own = slice(index * N, (index + 1) * N)
    if not cross:
        C[own, own] += hp.T @ (half * hp)
        C[:N, :N] += h1.T @ (half * h1) + h2.T @ (half * h2)
        return C
    for a, b, along in ((t["c1"], t["c2"], 1), (t["s1"], t["s2"], 0)):
        D = np.zeros((len(a), 3 * N))
        D[:, own] += along * hp
        D[:, :N] -= a[:, None] * h1 + b[:, None] * h2
        C += D.T @ (half * D)
    return C


def random_form(K, density, nodes):
    N = len(nodes) - 1
    w, a, b, c, *_ = random_triads(K, density, *random_grid(K))
    C = np.zeros((3 * N, 3 * N))
    for q in (a, b, c):
        h = hats(q, nodes)
        C[:N, :N] += h.T @ (w[:, None] / 2 * h)
    return C


def make_nodes(N):
    return q_D * (np.arange(N + 1) / N)**1.5


def conductivity(K=0.0, leak=False, elastic=False, smooth=False, random=False,
                 cross=True, N=50, n_parent=240, membrane=True, resistive=True,
                 cutoff=cutoff_s, density=n_contact):
    nodes = make_nodes(N)
    x, wx = leggauss(4)
    half = np.diff(nodes)[:, None] / 2
    q = ((nodes[:-1] + nodes[1:])[:, None] / 2 + half * x).ravel()
    dq = (half * wx).ravel()
    H = hats(q, nodes)
    C, drive = np.zeros((3 * N, 3 * N)), np.zeros(3 * N)
    for i in range(3):
        if i == 0:
            w, v = flex(q, K)
            rate = v / boundary_length
            if leak:
                rate = rate + sum(leak_rates(q, K, density, cutoff))
            if elastic:
                rate = rate + elastic_rate(q, K, density)
        else:
            c = (c_L, c_T)[i - 1]
            w, v = c * q, c + 0 * q
            rate = inplane_rate(w, c, resistive)
        part = slice(i * N, (i + 1) * N)
        m = q * dq / (4 * pi) * bose(w) * (1 + bose(w))
        C[part, part] += H.T @ ((m * rate)[:, None] * H)
        drive[part] = H.T @ (m * v * hbar * w / (kB * T**2))
    for parent in (["LA", "TA"] if membrane else []) + (["ZA"] if smooth else []):
        C += triad_form(parent, K, nodes, n_parent, cross)
    if random:
        C += random_form(K, density, nodes)
    scale = 1 / np.sqrt(np.diag(C))
    psi = scale * np.linalg.solve(C * np.outer(scale, scale), scale * drive)
    return (kB * T**2 / thickness * drive * psi).reshape(3, N).sum(axis=1)


# Mirror rule: mixed third derivatives of an atomic cluster
cells = [(i, j) for i in range(3) for j in range(3)]
a1, a2 = np.array([1.9, 0, 0]), np.array([0.95, 0.95 * np.sqrt(3), 0])
sheet = np.array([i * a1 + j * a2 + s * (a1 + a2) / 3
                  for i, j in cells for s in (0, 1)])
support = np.array([[1.37 * i, 1.21 * j, -1.2] for i in range(4) for j in range(4)])


def pair_energy(r):
    return np.sum(r**-12.0 - r**-6.0)


def cluster_energy(x, with_support):
    i, j = np.triu_indices(len(x), 1)
    e = pair_energy(np.linalg.norm(x[i] - x[j], axis=1))
    if with_support:
        e += pair_energy(np.linalg.norm(x[:, None] - support[None], axis=2))
    return e


rng = np.random.default_rng(3)


def pattern(vertical):
    d = rng.normal(size=sheet.shape)
    d[:, :2] *= not vertical
    d[:, 2] *= vertical
    return d


Z, X = [pattern(True) for _ in range(3)], [pattern(False) for _ in range(2)]


def third(dirs, with_support, h=0.005):
    total = 0.0
    for s in itertools.product((1, -1), repeat=3):
        x = sheet + h * sum(a * d for a, d in zip(s, dirs))
        total += np.prod(s) * cluster_energy(x, with_support)
    return total / (8 * h**3)


allowed = abs(third([Z[0], Z[1], X[0]], False))
assert allowed > 0.1
for dirs in (Z, [Z[0], X[0], X[1]]):
    assert abs(third(dirs, False)) < 1e-5 * allowed
    assert abs(third(dirs, True)) > 1e-3 * allowed

# Adhesion wall from direct summation of pair forces over a half-space
u, wu = gauss(60, 0, 1)
U, Y = np.meshgrid(u, u, indexing="ij")


def wall(z):
    s = z / (1 - Y)
    r = s * U / (1 - U)
    R2 = r**2 + s**2
    f = r * (R2**-6 - R2**-3) * s / (1 - U)**2 * z / (1 - Y)**2
    return wu @ f @ wu


zm = minimize_scalar(wall, bounds=(0.7, 1.1), method="bounded",
                     options={"xatol": 1e-9}).x
zz = zm * (1 + 0.1 * np.linspace(-1, 1, 21))
fit = Polynomial.fit(zz, [wall(z) for z in zz], 10)
depth = -wall(zm)
wall_K = fit.deriv(2)(zm) * zm**2 / depth
wall_g = fit.deriv(3)(zm) * zm**3 / depth
assert abs(wall_K / (K_sub * z0**2 / adhesion) - 1) < 1e-3
assert abs(wall_g / (g_sub * z0**3 / adhesion) - 1) < 1e-3


# Leaks: diagonalize a sheet oscillator with an explicit substrate
def decay(values, weights, t1, t2):
    amp = [abs(np.sum(weights * np.exp(-1j * np.sqrt(values) * t)))**2
           for t in (t1, t2)]
    return np.log(amp[0] / amp[1]) / (t2 - t1)


spring, mass, n_bath = 0.05, 0.05, 1000
dw = 3.0 / n_bath
wb = (np.arange(n_bath) + 0.5) * dw
link = np.r_[1 / np.sqrt(mass), -np.sqrt(wb**2 * dw / pi**2)]
values, vectors = eigh(np.diag(np.r_[1.0, wb**2]) + spring * np.outer(link, link))
local_seen = decay(values, vectors[0]**2, 50, 250)
local_ratio = local_seen / (spring**2 / (2 * pi * mass))
# The formula is the weak-spring limit; the bath response shifts it by percents.
assert abs(local_ratio - 1) < 0.05

step, n_depth, m_sheet, stiff, K_test, q_test = 0.075, 1600, 5.0, 20.0, 1.0, 1.0
masses = np.r_[m_sheet, step / 2, np.full(n_depth - 1, step)]
diag = np.r_[stiff + K_test, K_test + 1 / step + q_test**2 * step / 2,
             np.full(n_depth - 1, 2 / step + q_test**2 * step)] / masses
springs = np.r_[K_test, np.full(n_depth - 1, 1 / step)]
values, vectors = eigh_tridiagonal(diag, -springs / np.sqrt(masses[:-1] * masses[1:]))
coherent_seen = decay(values, vectors[0]**2, 10, 80)
w_test = 2.0
for _ in range(30):
    X_test = 1 / np.sqrt(w_test**2 - q_test**2)
    w_test = np.sqrt((stiff + K_test / (1 + (K_test * X_test)**2)) / m_sheet)
coherent_formula = K_test**2 * X_test / (m_sheet * w_test * (1 + (K_test * X_test)**2))
coherent_ratio = coherent_seen / coherent_formula
# Finite damping and a frequency-dependent load give percent corrections.
assert abs(coherent_ratio - 1) < 0.04

# Local plate response: imaginary part 1/(8 B q^2), real part zero
qq = (np.arange(1000000) + 0.5) * 4e-5
response = np.sum(qq / (2 * pi) / (qq**4 + 1 - (3 + 0.003j)**2)) * 4e-5
plate = 1 / (8 * np.sqrt(8))
assert abs(response.imag / plate - 1) < 0.02
assert abs(response.real) < 0.02 * plate

# Membrane coupling from the full strain energy of three explicit waves
grid = 2 * pi * np.arange(32) / 32
gx, gy = np.meshgrid(grid, grid, indexing="ij")
k1, k2, kp = np.array([2, 1]), np.array([1, -1]), np.array([3, 0])


def strain_energy(U0, H1, H2, e):
    wave = [np.cos(k[0] * gx + k[1] * gy) for k in (kp, k1, k2)]
    slope = [H1 * k1[i] * wave[1] + H2 * k2[i] * wave[2] for i in (0, 1)]
    E = [[U0 * (kp[i] * e[j] + kp[j] * e[i]) / 2 * wave[0] + slope[i] * slope[j] / 2
          for j in (0, 1)] for i in (0, 1)]
    squares = sum(E[i][j]**2 for i in (0, 1) for j in (0, 1))
    return np.mean(lam / 2 * (E[0][0] + E[1][1])**2 + mu * squares)


for name, e in (("LA", (1, 0)), ("TA", (0, 1))):
    tri = sum(np.prod(s) * strain_energy(*s, e)
              for s in itertools.product((1, -1), repeat=3)) / 8
    assert abs(4 * tri / cubic(name, 3, *k1, *k2) - 1) < 1e-9

# Scattering integrals against a smeared energy delta on a plain grid
sigma = 4e11


def smeared(x):
    return np.exp(-x**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * pi))


for name, p in (("ZA", 0.6 * q_D), ("TA", 0.15 * q_D)):
    line = triads(name, K_sub, np.array([p]), np.array([2 * pi / p]), 64)["w"].sum()
    side = np.linspace(-0.8 * q_D, 0.8 * q_D, 1600)
    x1, y1 = np.meshgrid(side + p / 2, side, indexing="ij")
    w1 = flex(np.hypot(x1, y1), K_sub)[0]
    w2 = flex(np.hypot(p - x1, y1), K_sub)[0]
    wp = parent_frequency(name, p, K_sub)
    V = cubic(name, p, x1, y1, p - x1, -y1)
    f = V**2 * (1 + bose(w1)) * (1 + bose(w2)) / (w1 * w2) * smeared(wp - w1 - w2)
    area = (side[1] - side[0])**2 / (4 * pi**2)
    brute = f.sum() * area / 2 * pi * hbar / (4 * rho**3 * wp) * bose(wp)
    assert abs(line / brute - 1) < 0.03  # finite smearing width
p = 0.6 * q_D
line = random_triads(K_sub, n_contact, np.array([p]), np.array([2 * pi / p]))[0].sum()
r = (np.arange(1600) + 0.5) * p / 1600
r1, r2 = np.meshgrid(r, r, indexing="ij")
w1, w2, wp = flex(r1, K_sub)[0], flex(r2, K_sub)[0], flex(p, K_sub)[0]
f = r1 * r2 * (1 + bose(w1)) * (1 + bose(w2)) / (w1 * w2) * smeared(wp - w1 - w2)
brute = f.sum() * (p / 1600)**2 / (4 * pi**2) / 2 * pi * hbar
brute *= g_sub**2 / n_contact / (4 * rho**3 * wp) * bose(wp)
assert abs(line / brute - 1) < 0.03

# Threshold of smooth ZA -> ZA + ZA
q_pin = (K_sub / B)**0.25
threshold = np.sqrt(2) * q_pin
for factor, sign in ((0.98, 1), (1.02, -1)):
    p = factor * threshold
    side = np.linspace(-p, p, 401)
    x1, y1 = np.meshgrid(side + p / 2, side, indexing="ij")
    total = flex(np.hypot(x1, y1), K_sub)[0] + flex(np.hypot(p - x1, y1), K_sub)[0]
    assert sign * (total.min() - flex(p, K_sub)[0]) > 0

# Drift survives smooth scattering but not scattering at irregular contacts
nodes = make_nodes(40)
drift = np.tile(nodes[1:], 3)
for name in ("ZA", "LA", "TA"):
    form = triad_form(name, K_sub, nodes, 120)
    assert np.max(np.abs(form @ drift)) < 1e-8 * np.max(np.abs(form) @ drift)
form = random_form(K_sub, n_contact, nodes)
assert drift @ form @ drift > 0.1 * (drift @ np.abs(form) @ drift)

# Boltzmann solver without mode coupling against direct quadrature
simple = conductivity(membrane=False)
for i in range(3):
    def integrand(x):
        q = x * q_D
        if i == 0:
            w, v = flex(q, 0.0)
            rate = v / boundary_length
        else:
            v = (c_L, c_T)[i - 1]
            w = v * q
            rate = inplane_rate(w, v)
        heat = (hbar * w)**2 * bose(w) * (1 + bose(w)) / (kB * T**2)
        return q * q_D / (4 * pi) * heat * v**2 / rate / thickness
    direct = quad(integrand, 1e-7, 1, limit=200)[0]
    assert abs(simple[i] / direct - 1) < 0.005

# Conductivities with channels switched on separately
every = dict(leak=True, elastic=True, smooth=True, random=True)
free = conductivity()
free_rta = conductivity(cross=False)
pinned = conductivity(K_sub)
only = {name: conductivity(K_sub, **{name: True}) for name in every}
both_cubic = conductivity(K_sub, smooth=True, random=True)
harmonic = conductivity(K_sub, leak=True, elastic=True)
full = conductivity(K_sub, **every)
full_rta = conductivity(K_sub, cross=False, **every)
for result in only.values():
    assert full.sum() < result.sum() < pinned.sum()
assert full.sum() < harmonic.sum() < min(only["leak"].sum(), only["elastic"].sum())
assert full.sum() < free.sum() and full[0] < free[0]
# Energy thresholds cut through quadrature cells, hence the percent tolerance.
for K, flags, reference in ((0.0, {}, free), (K_sub, every, full)):
    coarse = conductivity(K, N=36, n_parent=170, **flags)
    assert abs(coarse.sum() / reference.sum() - 1) < 0.03

# Mean ZA rates weighted by heat capacity
qm = (np.arange(8000) + 0.5) * q_D / 8000


def heat_weight(K):
    w = flex(qm, K)[0]
    return qm * q_D / 8000 / (2 * pi) * w**2 * bose(w) * (1 + bose(w))


def mean_rate(rate):
    h = heat_weight(K_sub)
    return np.sum(h * rate) / h.sum()


def mean_triad(parent, K):
    t = triads(parent, K, *parent_grid(parent, K, 240))
    squares = t["w1"]**2 + t["w2"]**2 + (t["wP"]**2 if parent == "ZA" else 0)
    return np.sum(t["w"] * squares) / heat_weight(K).sum()


local, coherent = leak_rates(qm, K_sub, n_contact, cutoff_s)
rt = random_triads(K_sub, n_contact, *random_grid(K_sub))
random_mean = np.sum(rt[0] * (rt[4]**2 + rt[5]**2 + rt[6]**2)) / heat_weight(K_sub).sum()

# Size of neglected effects
wm = flex(qm, K_sub)[0]
h_rms = np.sqrt(np.sum(qm * hbar * (2 * bose(wm) + 1) / (4 * pi * rho * wm)) * q_D / 8000)
t = (np.arange(1000) + 0.5) / 1000
angle = (np.arange(2000) + 0.5) * 2 * pi / 2000
kk, th = np.meshgrid(t / (1 - t), angle, indexing="ij")
loop = np.sum(kk * (1 + kk)**2 * np.sin(th)**4 / (1 + kk**2 - 2 * kk * np.cos(th))**2)
loop *= 2 * pi / 2000 / 1000 / (4 * pi**2)
assert abs(loop / (3 / (16 * pi)) - 1) < 0.01
young = 4 * mu * (lam + mu) / (lam + 2 * mu)
q_soft = np.sqrt(loop * kB * T * young) / B
no_cut = conductivity(K_sub, cutoff=np.inf, **every)
free_nores = conductivity(resistive=False)
full_nores = conductivity(K_sub, resistive=False, **every)
dense = conductivity(K_sub, density=2 * n_contact, **every)


def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}")


def show_kappa(label, k):
    print(f"{label}: total {k.sum():.0f}, ZA {k[0]:.0f}, LA {k[1]:.0f}, TA {k[2]:.0f} W/(m K)")


show("temperature", T, "K")
show("boundary length", boundary_length * 1e6, "um")
show("sheet thickness", thickness * 1e9, "nm")
show("lattice constant", lattice_a * 1e9, "nm")
show("sheet mass per area", rho, "kg/m2")
show("bending stiffness", B / eV, "eV")
print(f"Lame constants lambda, mu: {lam:.0f}, {mu:.0f} N/m")
print(f"LA and TA speeds: {c_L / 1e3:.2f}, {c_T / 1e3:.2f} km/s")
show("Debye wavevector", q_D / 1e9, "1/nm")
print(f"adhesion, spacing: {adhesion * 1e-18 / eV:.2f} eV/nm2, {z0 * 1e9:.2f} nm")
print(f"wall numbers from summation: {wall_K:.3f}, {wall_g:.2f}")
show("pinning stiffness K", K_sub, "N/m3")
show("cubic constant g", g_sub, "N/m4")
show("contact density", n_contact * 1e-18, "1/nm2")
show("contact spring", K_sub / n_contact, "N/m")
print(f"substrate density, speed: {rho_s:.0f} kg/m3, {c_s / 1e3:.1f} km/s")
show("substrate cutoff frequency", cutoff_s / (2e12 * pi), "THz")
show("in-plane Grueneisen number", grueneisen, "(no unit)")
show("pinned ZA gap frequency", np.sqrt(K_sub / rho) / (2e12 * pi), "THz")
show("pinning wavevector", q_pin / 1e9, "1/nm")
show("smooth cubic threshold", threshold / 1e9, "1/nm")
show("local leak, diagonalized/formula", local_ratio, "(no unit)")
show("coherent leak, diagonalized/formula", coherent_ratio, "(no unit)")
print("mean ZA rates, heat-capacity weighted, in 1/ns:")
show("  membrane coupling, LA/TA -> ZA + ZA only, free", (mean_triad("LA", 0.0) + mean_triad("TA", 0.0)) / 1e9, "1/ns")
show("  membrane coupling, LA/TA -> ZA + ZA only, pinned", (mean_triad("LA", K_sub) + mean_triad("TA", K_sub)) / 1e9, "1/ns")
show("  leak at irregular contacts", mean_rate(local) / 1e9, "1/ns")
show("  coherent leak", mean_rate(coherent) / 1e9, "1/ns")
show("  elastic contact scattering", mean_rate(elastic_rate(qm, K_sub, n_contact)) / 1e9, "1/ns")
show("  smooth cubic", mean_triad("ZA", K_sub) / 1e9, "1/ns")
show("  irregular cubic", random_mean / 1e9, "1/ns")
show_kappa("free", free)
show_kappa("pinned only", pinned)
show_kappa("pinned + leak", only["leak"])
show_kappa("pinned + elastic", only["elastic"])
show_kappa("pinned + leak + elastic", harmonic)
show_kappa("pinned + smooth cubic", only["smooth"])
show_kappa("pinned + irregular cubic", only["random"])
show_kappa("pinned + both cubic", both_cubic)
show_kappa("fully supported", full)
show("supported/free", full.sum() / free.sum(), "(no unit)", ".3f")
show_kappa("free, relaxation-time answer", free_rta)
show_kappa("supported, relaxation-time answer", full_rta)
show("rms height, supported", h_rms * 1e12, "pm")
show("thermal stiffness change |g| h/K", abs(g_sub) * h_rms / K_sub, "(no unit)", ".3f")
show("q where bending correction equals B", q_soft / 1e9, "1/nm")
show_kappa("supported, no substrate cutoff", no_cut)
show_kappa("free, no in-plane resistance", free_nores)
show_kappa("supported, no in-plane resistance", full_nores)
show_kappa("supported, contact density doubled", dense)
print("checks complete")
```

It prints:

```
temperature: 300 K
boundary length: 1 um
sheet thickness: 0.335 nm
lattice constant: 0.246 nm
sheet mass per area: 7.611e-07 kg/m2
bending stiffness: 1.4 eV
Lame constants lambda, mu: 50, 150 N/m
LA and TA speeds: 21.44, 14.04 km/s
Debye wavevector: 15.48 1/nm
adhesion, spacing: 0.60 eV/nm2, 0.35 nm
wall numbers from summation: 27.000, -405.00
pinning stiffness K: 2.119e+19 N/m3
cubic constant g: -9.081e+29 N/m4
contact density: 5 1/nm2
contact spring: 4.238 N/m
substrate density, speed: 2200 kg/m3, 4.0 km/s
substrate cutoff frequency: 10 THz
in-plane Grueneisen number: 1.5 (no unit)
pinned ZA gap frequency: 0.8397 THz
pinning wavevector: 3.118 1/nm
smooth cubic threshold: 4.409 1/nm
local leak, diagonalized/formula: 0.979 (no unit)
coherent leak, diagonalized/formula: 1.013 (no unit)
mean ZA rates, heat-capacity weighted, in 1/ns:
  membrane coupling, LA/TA -> ZA + ZA only, free: 131.3 1/ns
  membrane coupling, LA/TA -> ZA + ZA only, pinned: 126.1 1/ns
  leak at irregular contacts: 77.68 1/ns
  coherent leak: 49.21 1/ns
  elastic contact scattering: 140.6 1/ns
  smooth cubic: 17.15 1/ns
  irregular cubic: 17.28 1/ns
free: total 2540, ZA 1990, LA 230, TA 320 W/(m K)
pinned only: total 2513, ZA 1947, LA 236, TA 329 W/(m K)
pinned + leak: total 794, ZA 466, LA 170, TA 159 W/(m K)
pinned + elastic: total 1172, ZA 757, LA 200, TA 215 W/(m K)
pinned + leak + elastic: total 744, ZA 425, LA 165, TA 153 W/(m K)
pinned + smooth cubic: total 2500, ZA 1942, LA 233, TA 325 W/(m K)
pinned + irregular cubic: total 1434, ZA 975, LA 214, TA 245 W/(m K)
pinned + both cubic: total 1391, ZA 939, LA 212, TA 240 W/(m K)
fully supported: total 725, ZA 410, LA 164, TA 151 W/(m K)
supported/free: 0.285 (no unit)
free, relaxation-time answer: total 371, ZA 236, LA 76, TA 59 W/(m K)
supported, relaxation-time answer: total 312, ZA 154, LA 85, TA 73 W/(m K)
rms height, supported: 15.38 pm
thermal stiffness change |g| h/K: 0.659 (no unit)
q where bending correction equals B: 1.298 1/nm
supported, no substrate cutoff: total 440, ZA 206, LA 122, TA 112 W/(m K)
free, no in-plane resistance: total 5514, ZA 3444, LA 874, TA 1197 W/(m K)
supported, no in-plane resistance: total 2065, ZA 797, LA 656, TA 612 W/(m K)
supported, contact density doubled: total 810, ZA 476, LA 171, TA 162 W/(m K)
checks complete
```
